# Why Spin Splitting Vanishes along Gamma–M in Monolayer 2H Dichalcogenides: a program that tests the result

```python
"""
Result under test: in a 2H dichalcogenide monolayer every band is doubly
degenerate on the whole Gamma-M line, because the layer mirror Mz and the
vertical mirror Mx both keep k there and anticommute on spinors.  At K only
Mz survives and the valence band splits by about lambda*<Lz>.

Model: metal d (5) and chalcogen p (3+3) orbitals, Slater-Koster hopping built
from atomic positions, atomic spin-orbit coupling lambda L.S.
Axes: metal lattice vector along x, K on the x axis, M on the y axis, z normal.
Units: nm, eV.  omega(k) = valence energy in the Mz = -i sector minus that in
the Mz = +i sector (spin up minus spin down for an Mz-even orbital).
Round model parameters, not a fit to a particular compound.
"""
import numpy as np
from scipy.constants import physical_constants

A_LAT, HALF_THICK = 0.32, 0.16            # lattice constant, chalcogen height
BOND = np.sqrt(A_LAT**2 / 3 + HALF_THICK**2)
LAM_METAL, LAM_CHALC = 0.20, 0.05         # spin-orbit constants
# on-site energies: d_z2, d_(x2-y2,xy), d_(xz,yz), p_(x,y), p_z
SITE = (-1.1, -1.5, -0.05, -3.5, -6.9)
# hopping: dd sigma, pi, delta; pd sigma, pi; pp sigma, pi
HOPS = (-0.9, 0.25, 0.23, 3.7, -1.2, 1.2, -0.45)

# d orbitals as normalized symmetric traceless tensors, p orbitals as vectors


def sym_tensor(i, j):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1 / np.sqrt(2)
    return q


D_ORB = [np.diag([-1, -1, 2]) / np.sqrt(6), np.diag([1, -1, 0]) / np.sqrt(2),
         sym_tensor(0, 1), sym_tensor(0, 2), sym_tensor(1, 2)]
LP = np.zeros((3, 3, 3), complex)
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LP[i, j, l], LP[i, l, j] = -1j, 1j
LD = np.array([[[np.trace(q1 @ (L @ q2 - q2 @ L)) for q2 in D_ORB]
                for q1 in D_ORB] for L in LP])
assert np.allclose(LD[0] @ LD[1] - LD[1] @ LD[0], 1j * LD[2])
assert np.allclose(sum(L @ L for L in LD), 6 * np.eye(5))

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)
I2, I11 = np.eye(2), np.eye(11)
SLICES = (slice(0, 5), slice(5, 8), slice(8, 11))


def on_atoms(metal, top, bottom):
    m = np.zeros((11, 11), complex)
    for s, block in zip(SLICES, (metal, top, bottom)):
        m[s, s] = block
    return m


LAM_L = [on_atoms(LAM_METAL * LD[c], LAM_CHALC * LP[c], LAM_CHALC * LP[c])
         for c in range(3)]
LZ = on_atoms(LD[2], LP[2], LP[2])
SOC = sum(np.kron(s / 2, L) for s, L in zip((SX, SY, SZ), LAM_L))


def hop_block(i, j, r, h):
    """Two-centre hopping from atom j to atom i, r = r_j - r_i."""
    d = np.linalg.norm(r)
    n = r / d
    if i == 0 and j == 0:
        x = np.tensordot(n, LD, 1)
        x = (x @ x).real
        one = np.eye(5)
        p0, p1, p2 = ((x - one) @ (x - 4 * one) / 4, -x @ (x - 4 * one) / 3,
                      x @ (x - one) / 12)
        return (h[0] * p0 + h[1] * p1 + h[2] * p2) * (A_LAT / d)**5
    if i > 0 and j > 0:
        nn = np.outer(n, n)
        return (h[5] * nn + h[6] * (np.eye(3) - nn)) * (A_LAT / d)**2
    if i == 0:
        return hop_block(j, i, -r, h).T
    cb = np.sqrt(2) * h[4]
    ca = np.sqrt(1.5) * h[3] - cb
    cols = [ca * n * (n @ q @ n) + cb * (q @ n) for q in D_ORB]
    return np.array(cols).T * (BOND / d)**3.5


def build(site=SITE, hops=HOPS, strain_x=0.0, inversion=False):
    stretch = np.array([1 + strain_x, 1, 1])
    a1 = np.array([A_LAT, 0, 0]) * stretch
    a2 = np.array([A_LAT / 2, A_LAT * np.sqrt(3) / 2, 0]) * stretch
    y = A_LAT / np.sqrt(3)
    atoms = np.array([[0, 0, 0], [0, y, HALF_THICK],
                      [0, -y if inversion else y, -HALF_THICK]]) * stretch
    vectors, blocks = [], []
    for i in range(3):
        for j in range(3):
            for n1 in range(-3, 4):
                for n2 in range(-3, 4):
                    r = atoms[j] + n1 * a1 + n2 * a2 - atoms[i]
                    if 1e-6 < np.linalg.norm(r) < 0.35:
                        full = np.zeros((11, 11))
                        full[SLICES[i], SLICES[j]] = hop_block(i, j, r, hops)
                        vectors.append(r)
                        blocks.append(full)
    e0, e2, e1, ep, ez = site
    diag = np.diag([e0, e2, e2, e1, e1, ep, ep, ez, ep, ep, ez])
    return np.array(vectors), np.array(blocks), diag


def h_orbital(model, k):
    vectors, blocks, diag = model
    return diag + np.tensordot(np.exp(1j * vectors @ k), blocks, 1)


def h_spin(model, k):
    return np.kron(I2, h_orbital(model, k)) + SOC


def all_splits(h):
    e = np.linalg.eigvalsh(h)
    return e[1::2] - e[0::2]


def orbital_mirror(axis):
    o = np.eye(3)
    o[axis, axis] = -1
    pd = np.array([[np.trace(q1 @ o @ q2 @ o) for q2 in D_ORB] for q1 in D_ORB])
    p = on_atoms(pd, o, o)
    if axis == 2:                          # top and bottom chalcogen change place
        p = p[:, [0, 1, 2, 3, 4, 8, 9, 10, 5, 6, 7]]
    return p


MZ = np.kron(-1j * SZ, orbital_mirror(2))
MX = np.kron(-1j * SX, orbital_mirror(0))
label, vecs = np.linalg.eigh(1j * MZ)
SEC_UP, SEC_DN = vecs[:, label > 0], vecs[:, label < 0]


def omega(model, k):
    h = h_spin(model, k)
    up, dn = (np.linalg.eigvalsh(b.conj().T @ h @ b)[6] for b in (SEC_UP, SEC_DN))
    return up - dn


def comm(a, b):
    return np.abs(a @ b - b @ a).max()


K = np.array([4 * np.pi / (3 * A_LAT), 0, 0])
M = np.array([0, 2 * np.pi / (np.sqrt(3) * A_LAT), 0])


def rot(k, deg):
    c, s = np.cos(np.radians(deg)), np.sin(np.radians(deg))
    return np.array([c * k[0] - s * k[1], s * k[0] + c * k[1], 0])


flip_x = np.array([-1, 1, 1])
fractions = np.linspace(0, 1, 41)
model = build()
k_any = np.array([2.3, 3.1, 0])
TINY = 1e-10                               # eV, far above rounding error

# --- mirrors: algebra and action on the Hamiltonian
h_any = h_spin(model, k_any)
assert np.abs(h_any - h_any.conj().T).max() < TINY
assert np.abs(MX @ MZ + MZ @ MX).max() < 1e-12
assert np.allclose(MZ @ MZ, -np.eye(22)) and np.allclose(MX @ MX, -np.eye(22))
assert comm(MZ, h_any) < TINY
assert np.abs(MX @ h_any @ MX.conj().T - h_spin(model, flip_x * k_any)).max() < TINY
line_comm = max(comm(MX, h_spin(model, f * M)) for f in fractions)
k_comm = comm(MX, h_spin(model, K))
assert line_comm < TINY and k_comm > 0.1

# --- all bands on all Gamma-M lines
line_max = max(all_splits(h_spin(model, f * rot(M, ang))).max()
               for f in fractions for ang in range(0, 360, 60))
assert line_max < TINY

# --- the same with random parameters: symmetry, not tuning
rng = np.random.default_rng(4)
random_line, random_k = 0.0, []
for _ in range(5):
    m = build(rng.uniform(-4, 1, 5), rng.uniform(-2, 2, 7))
    random_line = max(random_line, max(all_splits(h_spin(m, f * M)).max()
                                       for f in fractions))
    random_k.append(all_splits(h_spin(m, K)).max())
assert random_line < TINY and min(random_k) > 1e-2

# --- time reversal is not needed: odd orbital term that keeps both mirrors
far = [rot(np.array([0, np.sqrt(3) * A_LAT, 0]), ang) for ang in (0, 120, 240)]
Z2 = np.zeros((11, 11))
Z2[0, 0] = 0.1


def h_no_t(k):
    return h_spin(model, k) + sum(np.sin(k @ r) for r in far) * np.kron(I2, Z2)


no_t_line = max(all_splits(h_no_t(f * M)).max() for f in fractions)
no_t_asym = np.abs(np.linalg.eigvalsh(h_no_t(M / 2))
                   - np.linalg.eigvalsh(h_no_t(-M / 2))).max()
assert no_t_line < TINY and no_t_asym > 1e-3

# --- control: inversion-symmetric stacking has no splitting anywhere
inv_model = build(inversion=True)
inv_max = max(all_splits(h_spin(inv_model, np.append(q, 0))).max()
              for q in rng.uniform(-12, 12, (40, 2)))
inv_max = max(inv_max, all_splits(h_spin(inv_model, K)).max())
assert inv_max < TINY

# --- Mx times time reversal keeps K but squares to +1
theta = MX @ np.kron(1j * SY, I11)
h_k = h_spin(model, K)
assert np.abs(theta @ h_k.conj() @ theta.conj().T - h_k).max() < TINY
assert np.allclose(theta @ theta.conj(), np.eye(22))

# --- parity rules and the law near Gamma
w_any = omega(model, k_any)
assert abs(w_any) > 1e-4
assert abs(omega(model, flip_x * k_any) + w_any) < TINY
assert abs(omega(model, -k_any) + w_any) < TINY
assert abs(omega(model, rot(k_any, 120)) - w_any) < TINY
q_small = np.array([0.04 / A_LAT, 0, 0])
w_small = omega(model, q_small)
power = np.log2(w_small / omega(model, q_small / 2))
assert abs(power - 3) < 0.02
for ang in (20, 50, 75):
    ratio = omega(model, rot(q_small, ang)) / w_small
    assert abs(ratio - np.cos(np.radians(3 * ang))) < 0.01

# --- size at K from the orbital moment of the spin-free state


def valence_orbital(k):
    return np.linalg.eigh(h_orbital(model, k))[1][:, 6]


def mean(op, v):
    return (v.conj() @ op @ v).real


v_k = valence_orbital(K)
lz_k, first_order = mean(LZ, v_k), mean(LAM_L[2], v_k)
weight_d2 = (np.abs(v_k[1:3])**2).sum()
split_k = omega(model, K)
lz_line = max(abs(mean(LZ, valence_orbital(f * M))) for f in fractions)
assert weight_d2 > 0.5 and abs(split_k) > 0.1
assert abs(first_order / split_k - 1) < 0.05
assert lz_line < 1e-8

# --- the model is gapped, so "valence band" has a meaning
b1 = 2 * np.pi / A_LAT * np.array([1, -1 / np.sqrt(3), 0])
b2 = 2 * np.pi / A_LAT * np.array([0, 2 / np.sqrt(3), 0])
mesh = np.array([np.linalg.eigvalsh(h_spin(model, (i * b1 + j * b2) / 24))
                 for i in range(24) for j in range(24)])
gap = mesh[:, 14].min() - mesh[:, 13].max()
e_k = np.linalg.eigvalsh(h_k)
e_gamma = np.linalg.eigvalsh(h_spin(model, 0 * K))
assert gap > 0

# --- neglected effect 1: normal electric field (breaks Mz)
Z_POS = np.diag([0] * 5 + [HALF_THICK] * 3 + [-HALF_THICK] * 3)


def h_field(k, mv_per_cm):                 # 1 MV/cm = 0.1 V/nm
    return h_spin(model, k) + 0.1 * mv_per_cm * np.kron(I2, Z_POS)


def field_split(mv_per_cm):
    return max(all_splits(h_field(f * M, mv_per_cm))[6] for f in fractions)


field_1, field_2 = field_split(1.0), field_split(2.0)
assert field_1 > 1e-7 and abs(field_2 / field_1 - 2) < 0.1
assert all_splits(h_field(M, 1.0)).max() < TINY
state = np.linalg.eigh(h_field(M / 2, 1.0))[1][:, 13]
spin = [mean(np.kron(s, I11), state) for s in (SX, SY, SZ)]
assert abs(spin[0]) > 0.5 and max(abs(spin[1]), abs(spin[2])) < 1e-6

# --- neglected effect 2: 1 % strain along x (keeps Mx, breaks threefold axis)
strained = build(strain_x=0.01)
scale = np.array([1 / 1.01, 1, 1])
M_side = b1 / 2 * scale
strain_kept = max(all_splits(h_spin(strained, f * M)).max() for f in fractions)
strain_lost = max(abs(omega(strained, f * M_side)) for f in fractions)
assert strain_kept < TINY and strain_lost > 1e-5
assert all_splits(h_spin(strained, M_side)).max() < TINY

# --- neglected effect 3: normal magnetic field (breaks Mx)
MU_B = physical_constants["Bohr magneton in eV/T"][0]
zeeman = MU_B * (np.kron(SZ, I11) + np.kron(I2, LZ))
magnetic = all_splits(h_spin(model, M / 2) + zeeman)[6]
assert magnetic > 1e-5
thermal = 300 * physical_constants["Boltzmann constant in eV/K"][0]

# --- printed numbers
print(f"lattice constant {A_LAT:.2f} nm, chalcogen height {HALF_THICK:.2f} nm")
print(f"spin-orbit constants: metal {LAM_METAL:.2f} eV, chalcogen {LAM_CHALC:.2f} eV")
print("on-site z2; x2-y2,xy; xz,yz; px,py; pz (eV):", *SITE)
print("hopping dd s,p,d; pd s,p; pp s,p (eV):", *HOPS)
print(f"length Gamma-K {K[0]:.3f} 1/nm, Gamma-M {M[1]:.3f} 1/nm")
print(f"band gap on 24x24 mesh {gap:.3f} eV; direct gap at K {e_k[14]-e_k[13]:.3f} eV")
print(f"valence top at K minus valence top at Gamma {e_k[13]-e_gamma[13]:.3f} eV")
print(f"largest splitting, all 11 pairs, six Gamma-M directions {line_max:.1e} eV")
print(f"commutator of Mx with H: Gamma-M {line_comm:.1e} eV, K {k_comm:.2f} eV")
print(f"five random parameter sets: largest Gamma-M splitting {random_line:.1e} eV")
print(f"   smallest of their largest splittings at K {min(random_k):.3f} eV")
print(f"time reversal broken, mirrors kept: Gamma-M splitting {no_t_line:.1e} eV")
print(f"   largest |E(k)-E(-k)| at half Gamma-M {no_t_asym:.3f} eV")
print(f"inversion-symmetric stacking: largest splitting {inv_max:.1e} eV")
print(f"signed valence splitting at K {split_k:.4f} eV, at -K {omega(model, -K):.4f} eV")
print(f"first-order value at K {first_order:.4f} eV")
print(f"<Lz> at K {lz_k:.4f} hbar; weight of x2-y2,xy {weight_d2:.4f}")
print(f"largest |<Lz>| of valence state on Gamma-M {lz_line:.1e} hbar")
for f in (0.25, 0.5, 0.75):
    print(f"signed splitting at {f:.2f} of Gamma-K {1e3*omega(model, f*K):.3f} meV")
print(f"power of k near Gamma {power:.4f}")
circle = np.array([M[1] / 2, 0, 0])
for ang in (0, 10, 20, 29, 30, 31, 40, 60):
    w = 1e3 * omega(model, rot(circle, ang))
    print(f"|k| = half Gamma-M, {ang:2d} deg from Gamma-K: {w + 0.0:.4f} meV")
print(f"field 1 MV/cm: largest valence splitting on Gamma-M {1e3*field_1:.4f} meV")
print(f"field 2 MV/cm: largest valence splitting on Gamma-M {1e3*field_2:.4f} meV")
print(f"   |<sigma_x>| at half Gamma-M in 1 MV/cm {abs(spin[0]):.4f}")
print(f"strain 1 % along x: Gamma-M line along y {strain_kept:.1e} eV")
print(f"   other Gamma-M lines, largest valence splitting {1e3*strain_lost:.3f} meV")
print(f"1 T along z: valence splitting at half Gamma-M {1e3*magnetic:.4f} meV")
print(f"thermal energy at 300 K {1e3*thermal:.2f} meV")
print(f"splitting at K over thermal energy {abs(split_k)/thermal:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
lattice constant 0.32 nm, chalcogen height 0.16 nm
spin-orbit constants: metal 0.20 eV, chalcogen 0.05 eV
on-site z2; x2-y2,xy; xz,yz; px,py; pz (eV): -1.1 -1.5 -0.05 -3.5 -6.9
hopping dd s,p,d; pd s,p; pp s,p (eV): -0.9 0.25 0.23 3.7 -1.2 1.2 -0.45
length Gamma-K 13.090 1/nm, Gamma-M 11.336 1/nm
band gap on 24x24 mesh 1.543 eV; direct gap at K 1.543 eV
valence top at K minus valence top at Gamma 0.328 eV
largest splitting, all 11 pairs, six Gamma-M directions 2.5e-14 eV
commutator of Mx with H: Gamma-M 9.9e-16 eV, K 5.84 eV
five random parameter sets: largest Gamma-M splitting 2.0e-14 eV
   smallest of their largest splittings at K 0.189 eV
time reversal broken, mirrors kept: Gamma-M splitting 1.8e-14 eV
   largest |E(k)-E(-k)| at half Gamma-M 0.222 eV
inversion-symmetric stacking: largest splitting 1.8e-14 eV
signed valence splitting at K -0.4030 eV, at -K 0.4030 eV
first-order value at K -0.3993 eV
<Lz> at K -1.9980 hbar; weight of x2-y2,xy 0.9980
largest |<Lz>| of valence state on Gamma-M 3.0e-16 hbar
signed splitting at 0.25 of Gamma-K -9.444 meV
signed splitting at 0.50 of Gamma-K -88.686 meV
signed splitting at 0.75 of Gamma-K -269.401 meV
power of k near Gamma 3.0016
|k| = half Gamma-M,  0 deg from Gamma-K: -55.3375 meV
|k| = half Gamma-M, 10 deg from Gamma-K: -45.7147 meV
|k| = half Gamma-M, 20 deg from Gamma-K: -23.9621 meV
|k| = half Gamma-M, 29 deg from Gamma-K: -2.3876 meV
|k| = half Gamma-M, 30 deg from Gamma-K: 0.0000 meV
|k| = half Gamma-M, 31 deg from Gamma-K: 2.3876 meV
|k| = half Gamma-M, 40 deg from Gamma-K: 23.9621 meV
|k| = half Gamma-M, 60 deg from Gamma-K: 55.3375 meV
field 1 MV/cm: largest valence splitting on Gamma-M 0.3998 meV
field 2 MV/cm: largest valence splitting on Gamma-M 0.7996 meV
   |<sigma_x>| at half Gamma-M in 1 MV/cm 0.9932
strain 1 % along x: Gamma-M line along y 1.8e-14 eV
   other Gamma-M lines, largest valence splitting 6.623 meV
1 T along z: valence splitting at half Gamma-M 0.1174 meV
thermal energy at 300 K 25.85 meV
splitting at K over thermal energy 15.6
ALL CHECKS PASSED
```
